\section*{Diffusion-to-Mobility Ratio of a Two-Dimensional Electron Gas in GaAs}

\section*{Question}

I am stuck on an exercise about a GaAs quantum well. The electrons occupy a single subband with effective mass $0.067\,m_0$, the sheet density is $10^{12}\ \mathrm{cm^{-2}}$ and the temperature is 300 K. I have to calculate the ratio $D/\mu$ of diffusion coefficient to mobility, and the answer is supposed to be near 48 mV.

The Einstein relation I know, $D/\mu=k_BT/e$, gives 26 mV. I then thought that the gas might be degenerate and tried $E_F/e$, which gives 36 mV. I expected the truth to lie between these two, but 48 mV is larger than both. Nobody has told me the scattering time either, or how it depends on energy. How can the ratio be calculated without it, and why is it so large?

\section*{Answer}

Both of your values are limits of one formula, and that formula lies above both limits at every density. The scattering time drops out because a density gradient and an electric field disturb the electron distribution in the same way. The linearised Boltzmann equation shows this.

\subsection*{Why the scattering cancels}

Take electrons of charge $-e$ in a field $\mathcal E$ along $x$, with a density $n(x)$ that varies along $x$. With $D$ and $\mu$ both positive, the particle flux is
\begin{equation}
J=-n\mu\,\mathcal E-D\,\frac{dn}{dx}.
\label{flux}
\end{equation}
The temperature is uniform. Close to equilibrium the distribution is $f=f_0+f_1$, where
\begin{equation}
f_0=\frac{1}{e^{(\varepsilon-\zeta)/k_BT}+1},\qquad
\varepsilon=\frac{\hbar^2k^2}{2m},
\end{equation}
and $\zeta(x)$ is the chemical potential measured from the local subband edge. It depends on $x$ through $n(x)$.

The steady Boltzmann equation balances drift in space and in wave vector against collisions. The force is $-e\mathcal E$. Write the linearised collision term as $-Cf_1$, where $C$ is a linear operator. To first order in the field and the gradient, $f$ can be replaced by $f_0$ on the driving side:
\begin{equation}
v_x\frac{\partial f_0}{\partial x}-\frac{e\mathcal E}{\hbar}\frac{\partial f_0}{\partial k_x}=-Cf_1 .
\label{bte}
\end{equation}

Now rewrite both drives. Since $f_0$ depends on $\varepsilon-\zeta$, we have $\partial f_0/\partial\zeta=-\partial f_0/\partial\varepsilon$, so
\begin{equation}
\frac{\partial f_0}{\partial x}
=\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\frac{d\zeta}{dn}\frac{dn}{dx}.
\end{equation}
Since $\partial\varepsilon/\partial k_x=\hbar v_x$, the field term is
\begin{equation}
-\frac{e\mathcal E}{\hbar}\frac{\partial f_0}{\partial k_x}
=-e\mathcal E\,v_x\frac{\partial f_0}{\partial\varepsilon}
=e\mathcal E\,v_x\left(-\frac{\partial f_0}{\partial\varepsilon}\right).
\end{equation}
Both contain the same function $w=v_x(-\partial f_0/\partial\varepsilon)$. Equation \eqref{bte} becomes
\begin{equation}
Cf_1=-w\left(\frac{d\zeta}{dn}\frac{dn}{dx}+e\mathcal E\right).
\end{equation}

The function $w$ is odd in velocity. I assume that collisions relax every such deviation, so that $C$ can be inverted on it. This requires some process that takes momentum from the electrons, such as scattering by phonons or impurities. Summing $v_xf_1$ over wave vectors, with a factor 2 for spin and $A$ the area, gives
\begin{equation}
J=\frac{2}{A}\sum_{\mathbf k}v_xf_1
=-K\left(\frac{d\zeta}{dn}\frac{dn}{dx}+e\mathcal E\right),\qquad
K=\frac{2}{A}\sum_{\mathbf k}v_x\,C^{-1}w .
\end{equation}
Comparison with \eqref{flux} gives
\begin{equation}
D=K\frac{d\zeta}{dn},\qquad n\mu=eK
\qquad\Longrightarrow\qquad
\frac{D}{\mu}=\frac{n}{e}\frac{d\zeta}{dn}.
\label{einstein}
\end{equation}
All the scattering is in $K$, and $K$ cancels. No relaxation time was assumed, so the result also covers inelastic collisions.

Three numerical solutions at your density and temperature illustrate this. They obtain $D$ and $\mu$ from separately evaluated drives:
\begin{center}
\begin{tabular}{lccc}
Scattering & $\mu$ (cm$^2$/Vs) & $D$ (cm$^2$/s) & $D/\mu$ (mV)\\
$\tau=0.2$ ps & 5250 & 250.5 & 47.7\\
$\tau=0.2\ \mathrm{ps}\times\varepsilon/k_BT$ & 14675 & 700.1 & 47.7\\
polar phonons & 4837 & 230.8 & 47.7
\end{tabular}
\end{center}
In the last row electrons gain or lose 36 meV in each collision. The strength of that coupling was chosen, so its mobility is not a prediction for GaAs. The mobilities differ by a factor of three, while the ratio stays put.

\subsection*{The chemical potential of one subband}

What remains is to find $\zeta(n)$. In two dimensions the number of states per area between $k$ and $k+dk$, including spin, is
\begin{equation}
2\,\frac{2\pi k\,dk}{(2\pi)^2}=\frac{k\,dk}{\pi}
=\frac{m}{\pi\hbar^2}\,d\varepsilon\equiv g\,d\varepsilon ,
\end{equation}
because $k\,dk=m\,d\varepsilon/\hbar^2$. The density of states $g$ is constant, so the occupation integral is elementary:
\begin{align}
n&=g\int_0^\infty\frac{d\varepsilon}{e^{(\varepsilon-\zeta)/k_BT}+1}
=g\Big[-k_BT\ln\!\big(1+e^{(\zeta-\varepsilon)/k_BT}\big)\Big]_0^\infty\nonumber\\
&=g\,k_BT\ln\!\big(1+e^{\zeta/k_BT}\big).
\end{align}
Define the dimensionless density $\nu=n/(g\,k_BT)$. Then $e^\nu=1+e^{\zeta/k_BT}$, and
\begin{equation}
\zeta=k_BT\ln(e^\nu-1),\qquad
\frac{d\zeta}{d\nu}=k_BT\,\frac{e^\nu}{e^\nu-1}=\frac{k_BT}{1-e^{-\nu}} .
\end{equation}
With $d\nu/dn=1/(g\,k_BT)$, the chain rule gives
\begin{equation}
\frac{d\zeta}{dn}=\frac{1}{g\,(1-e^{-\nu})} .
\label{slope}
\end{equation}
Inserting this in \eqref{einstein} and using $n/g=\nu k_BT$,
\begin{equation}
\boxed{\;\frac{D}{\mu}=\frac{k_BT}{e}\,\frac{\nu}{1-e^{-\nu}}\;}
\qquad \nu=\frac{\pi\hbar^2n}{m\,k_BT}.
\label{result}
\end{equation}

\subsection*{Your numbers}

For $m=0.067\,m_0$ the density of states is $g=2.799\times10^{13}\ \mathrm{eV^{-1}cm^{-2}}$, and at 300 K $k_BT=25.85$ meV. Hence
\begin{align}
g\,k_BT&=2.799\times10^{13}\times0.02585=7.235\times10^{11}\ \mathrm{cm^{-2}},\\
\nu&=\frac{10^{12}}{7.235\times10^{11}}=1.382,\qquad e^{-\nu}=0.251,\\
\frac{D}{\mu}&=25.85\ \mathrm{mV}\times\frac{1.382}{1-0.251}
=25.85\ \mathrm{mV}\times1.845=47.7\ \mathrm{mV}.
\end{align}
The chemical potential is $\zeta=28.3$ meV, about one $k_BT$ above the subband edge. The gas is therefore neither dilute nor strongly degenerate.

To see what this does to a current, take a round mobility of $6000\ \mathrm{cm^2/Vs}$. Then $D=6000\times0.0477=286\ \mathrm{cm^2/s}$. With $k_BT/e$ you would get $155\ \mathrm{cm^2/s}$, which is 46\% below the value from \eqref{result}.

\subsection*{Why the ratio exceeds both of your estimates}

The occupation of the state at the subband edge is
\begin{equation}
f_0(0)=\frac{e^{\zeta/k_BT}}{1+e^{\zeta/k_BT}}
=\frac{e^\nu-1}{e^\nu}=1-e^{-\nu}.
\end{equation}
At fixed density the zero-temperature Fermi energy is $E_F=n/g=\nu k_BT$. Equation \eqref{result} can therefore be written as
\begin{equation}
\frac{D}{\mu}=\frac{E_F}{e\,f_0(0)} .
\end{equation}
Here $E_F/e=35.7$ mV and $f_0(0)=0.749$, which again gives 47.7 mV. An occupation is less than one at any nonzero temperature, so the ratio exceeds $E_F/e$. It also exceeds $k_BT/e$, because $1-e^{-\nu}<\nu$ for $\nu>0$.

The two limits follow directly:
\begin{itemize}
\item Dilute gas, $\nu\ll1$: $1-e^{-\nu}\approx\nu$ and $D/\mu\to k_BT/e$.
\item Degenerate gas, $\nu\gg1$: $f_0(0)\to1$ and $D/\mu\to E_F/e$.
\end{itemize}

When $\nu$ is not much larger than one, as here, an expansion in $\nu$ shows how the two energies combine. From $1-e^{-\nu}=\nu(1-\nu/2+\nu^2/6-\dots)$,
\begin{equation}
\frac{\nu}{1-e^{-\nu}}=1+\frac{\nu}{2}+\left(\frac14-\frac16\right)\nu^2+\dots
=1+\frac{\nu}{2}+\frac{\nu^2}{12}+\dots
\end{equation}
Multiplying by $k_BT/e$ and using $\nu k_BT=E_F$,
\begin{equation}
\frac{D}{\mu}\approx\frac1e\left(k_BT+\frac{E_F}{2}+\frac{E_F^2}{12\,k_BT}\right)
=(25.85+17.86+4.12)\ \mathrm{mV}=47.83\ \mathrm{mV}.
\end{equation}
This is within 0.3\% of the full formula. At your density the first two terms alone give 43.7 mV, which is already more than either of your estimates.

The linear term also tells you when the familiar relation is good enough. At $\nu=0.1$, which is $7\times10^{10}\ \mathrm{cm^{-2}}$ for this mass and temperature, the ratio is about 5\% above $k_BT/e$.

Temperature shows the same crossover. With the density held at $10^{12}\ \mathrm{cm^{-2}}$, \eqref{result} gives 35.9 mV at 77 K, almost $E_F/e$, and 55.4 mV at 400 K. Cooling does not take the ratio to zero, since exclusion leaves the electrons with kinetic energy.

\subsection*{How far to trust 48 mV for a real well}

The density and mobility used here are of the size found in GaAs high-electron-mobility channels at room temperature, as rough typical values. The 48 mV belongs to the ideal model, and several of its assumptions matter at the level of a few millivolts or more.

\textbf{Higher subbands.} If several subbands share one chemical potential, the sum in $K$ runs over all of them and \eqref{einstein} still holds for the total density. For two subbands of equal mass with $\nu_1+\nu_2=\nu$, \eqref{slope} is replaced by $dn/d\zeta=g\,[(1-e^{-\nu_1})+(1-e^{-\nu_2})]$. This exceeds the one-subband value by
\begin{equation}
g\,(1-e^{-\nu_1})(1-e^{-\nu_2})>0 ,
\end{equation}
so $D/\mu$ falls at fixed $n$. In a 7 nm well with a rough 0.25 eV barrier, the second subband lies 141 meV above the first. The upper share is 0.9\% and the ratio becomes 47.1 mV. In a 10 nm well the spacing is 93 meV, the share is 5\% and the ratio is 44.7 mV. These levels are for a flat well with the same mass in well and barrier. In that model the single-subband assumption is good for the narrower well and costs 6\% in the wider one. A barrier mass of $0.092\,m_0$ and the band bending caused by the electrons themselves narrow the spacing. The ratio then becomes about 46.9 mV in the 7 nm well and about 44 mV, some 8\% below the one-subband value, in the 10 nm well.

\textbf{Nonparabolicity.} The conduction band of GaAs grows heavier with energy. I estimate this with a density of states $g\,[1+2\alpha(E_1+\varepsilon)]$, where $\alpha=0.6\ \mathrm{eV^{-1}}$ is a rough value and $E_1=55$ meV is the lowest level of the 7 nm well. With that subband alone, the ratio drops to 44.8 mV, again about 6\%.

\textbf{Exchange.} This is the largest of the corrections estimated here. The average electrostatic potential of the electrons is already part of $\mathcal E$, but exchange changes $\zeta(n)$ itself. Equation \eqref{einstein} survives if $\zeta$ is a local function of density. In equilibrium $J=0$ and $d\zeta/dx=-e\mathcal E$, so \eqref{flux} gives
\begin{equation}
D\,\frac{dn}{dx}=-n\mu\,\mathcal E=\frac{n\mu}{e}\frac{d\zeta}{dn}\frac{dn}{dx},
\end{equation}
which is the same relation. To first order, for a sheet of zero thickness with relative permittivity 12.9, exchange shifts the ratio by $-11$ mV, or $-24\%$ of 47.7 mV. The finite width of the well softens the interaction, and for the lowest subband of the 7 nm well the first-order shift is about $-7$ mV. Correlation, including screening, is left out of this estimate. It shows the size of the problem and should not be subtracted to obtain a corrected answer.

\textbf{Weak fields and slow gradients.} For $6000\ \mathrm{cm^2/Vs}$ the momentum relaxation time $m\mu/e$ is 0.23 ps. With a root-mean-square speed of $4.4\times10^5$ m/s, the mean free path is about 100 nm. The uniform temperature assumed above also needs energy relaxation. With a rough energy relaxation time $\tau_E$ of 1 ps, the length $\sqrt{D\tau_E}$ is about 170 nm. The density must vary slowly on both scales. In a model with these two constant relaxation times, a density wave of wave vector $q$ decays about 10\% more slowly than $Dq^2$ when its half wavelength is 1 $\mu$m, and about a third more slowly at 500 nm. Density variations over a few hundred nanometres or less are outside this description. The field must also leave the electrons near the lattice temperature. At 100 V/cm, with a rough energy relaxation time of 1 ps, they warm by 0.7 K and the ratio moves by only 0.05 mV. The heating grows as the square of the field while the other quantities stay fixed, so the same estimate gives 73 K at 1 kV/cm. Transistors in normal operation can exceed such fields, and there the near-equilibrium $f_0$ used above is no longer justified.

For your exercise, which specifies one parabolic subband and no interactions, the answer is $D/\mu=47.7$ mV. The numerical output below lists the main values used here.

\section*{Calculated quantities}
\begin{verbatim}
Mass: 0.067 m0; density: 1.0e+12 cm^-2; T: 300 K
Density of states g: 2.7988e+13 eV^-1 cm^-2
g kT: 7.2355e+11 cm^-2
nu = n/(g kT): 1.3821
exp(-nu): 0.2511
Degeneracy factor nu/(1-exp(-nu)): 1.8454
Chemical potential zeta: 28.26 meV
kT/e: 25.852 mV
E_F/e = n/(e g): 35.73 mV
D/mu, formula: 47.707 mV
D/mu, quadrature: 47.707 mV
D/mu, hand expansion: 47.832 mV
D/mu at 77 K: 35.89 mV
D/mu at 400 K: 55.37 mV
Chosen mobility: 6000 cm2/Vs
D for this mobility: 286.2 cm2/s
D if kT/e were used: 155.1 cm2/s
Boltzmann tests: tau scale 0.2 ps, phonon 36 meV
constant tau: mu 5250 cm2/Vs, D 250.5 cm2/s, D/mu 47.707 mV
tau ~ energy: mu 14675 cm2/Vs, D 700.1 cm2/s, D/mu 47.707 mV
polar phonon: mu 4837 cm2/Vs, D 230.8 cm2/s, D/mu 47.707 mV
Well barrier (rough): 0.25 eV
7 nm well: lowest level 54.6 meV, spacing to second 141.3 meV
7 nm well: upper-subband share 0.89 %, D/mu 47.13 mV
10 nm well: lowest level 32.8 meV, spacing to second 93.1 meV
10 nm well: upper-subband share 5.20 %, D/mu 44.68 mV
Nonparabolicity alpha (rough): 0.6 eV^-1
D/mu with nonparabolicity, 7 nm well: 44.76 mV
Relative permittivity (rough): 12.9
First-order exchange shift of D/mu: -11.43 mV
Exchange shift relative to D/mu: -24.0 %
Field: 100 V/cm; energy relaxation time: 1 ps
Electron heating: 0.73 K
Heating shift of D/mu: 0.054 mV
Momentum relaxation time: 0.229 ps
Root-mean-square speed: 4.355e+05 m/s
Mean free path: 100 nm
\end{verbatim}
